# Series Resistance of a Tall Capacitor with One Resistive Electrode

## The electrode as an open-ended line

A pillar of doped SnO2, 1000 nm tall and 10 nm in radius, has a resistance of 39.7 kΩ from one end to the other in the model used below. Let the same pillar serve as one electrode of a capacitor, contacted at its base and surrounded by a metal plate. At 100 MHz the pillar then adds 13.24 kΩ in series with the capacitance, one third of its end-to-end resistance. The factor does not depend on the material, and it follows from how the charging current is distributed along the pillar.

### Equations of the line

The pillar has height \(H\), and \(x\) runs from the contact at \(x=0\) to the free end at \(x=H\). Its resistance per length is \(r\), and its capacitance to the plate per length is \(c\). Both are taken as uniform, so that the totals are

\[
R=rH,\qquad C=cH. \tag{1}
\]

The plate is taken as a perfect conductor at zero potential. The dielectric is lossless, and magnetic effects are neglected. The second half estimates what each of these assumptions costs.

All quantities vary as \(e^{j\omega t}\), where \(\omega\) is the angular frequency, and complex amplitudes are used. \(V(x)\) is the voltage of the pillar relative to the plate, and \(I(x)\) is the current in the pillar, positive towards the free end. Over a short length \(dx\) the current passes through a resistance \(r\,dx\), so the voltage falls by \(rI\,dx\). Over the same length a capacitance \(c\,dx\) takes the current \(j\omega c\,dx\,V\) out of the pillar. Hence

\[
\frac{dV}{dx}=-rI,\qquad \frac{dI}{dx}=-j\omega cV. \tag{2}
\]

No current leaves through the free end, which gives the boundary condition

\[
I(H)=0. \tag{3}
\]

With \(V_0=V(0)\) and \(I_0=I(0)\), the impedance seen at the contact and the series resistance are

\[
Z=\frac{V_0}{I_0},\qquad R_s=\operatorname{Re}Z. \tag{4}
\]

### The current at low frequency

At low frequency the capacitor takes the current \(I_0\approx j\omega CV_0\). The voltage lost along the pillar cannot then exceed about \(R|I_0|\approx\omega RC\,|V_0|\). If \(\omega RC\ll1\), all parts of the pillar are at nearly the same voltage, and equal lengths take equal charging currents. With the fractional position \(s=x/H\), the current that remains in the pillar at \(s\) is the part needed by the length beyond it:

\[
I(s)=I_0(1-s). \tag{5}
\]

The full current flows at the contact, half of it flows at mid-height, and none flows at the tip.

### The resistance from the dissipated power

The series resistance is fixed by the power turned into heat. To show this from the line equations, differentiate the product \(VI^*\), where the star denotes the complex conjugate. The conjugate of the second equation in (2) is \(dI^*/dx=+j\omega cV^*\), so

\[
\frac{d}{dx}(VI^*)=\frac{dV}{dx}I^*+V\frac{dI^*}{dx}
=-r|I|^2+j\omega c|V|^2 .
\]

Integrate from \(0\) to \(H\). The product vanishes at the free end by (3), and at the contact it equals \(V_0I_0^*=Z|I_0|^2\). The left side is therefore \(-Z|I_0|^2\), and a change of sign gives

\[
Z|I_0|^2=\int_0^H r|I|^2dx-j\omega\int_0^H c|V|^2dx. \tag{6}
\]

The first integral is real and the second term is imaginary. The real part of \(Z\) thus comes from the heating of the pillar alone. The time average would put a factor \(1/2\) on both sides, which cancels.

Now insert the current (5), with \(dx=H\,ds\) and \(rH=R\):

\[
R_s=R\int_0^1(1-s)^2ds
=R\left[-\frac{(1-s)^3}{3}\right]_0^1=\frac R3. \tag{7}
\]

If the full current ran to the tip, the integrand would be 1 and the result would be \(R\). The average current is half the input current, but heating depends on the average of the square, which is one third. The value \(R/2\) does have a meaning. It is the voltage difference between the contact and the tip, divided by \(I_0\), because \(R\int_0^1(1-s)ds=R/2\). That difference is not the voltage that sets the stored charge.

### The same result from the mean voltage

The stored charge depends on the voltage averaged over the pillar, \(\bar V=\int_0^1V\,ds\). Integrating the second equation of (2) over the whole length, with (3), gives \(I_0=j\omega C\bar V\) at any frequency. The low-frequency current (5) gives the voltage at \(s\):

\[
V(s)=V_0-RI_0\int_0^s(1-s')ds'
=V_0-RI_0\left(s-\frac{s^2}{2}\right).
\]

The average of \(s-s^2/2\) over the pillar is \(1/2-1/6=1/3\), so \(\bar V=V_0-RI_0/3\). Replacing \(\bar V\) by \(I_0/(j\omega C)\) and dividing by \(I_0\) yields

\[
Z\approx\frac{1}{j\omega C}+\frac R3 . \tag{8}
\]

The resistance \(R/3\) is thus the voltage lost on the way to an average element of the capacitor, per unit of input current.

### Solution at any frequency

To find where (8) stops being valid, the line equations are solved without assuming a linear current. Differentiate the first equation of (2) and insert the second:

\[
\frac{d^2V}{dx^2}=-r\frac{dI}{dx}=j\omega rc\,V
=\frac{u^2}{H^2}V,\qquad u^2=j\omega RC. \tag{9}
\]

The last step uses \(rcH^2=RC\). It is convenient to measure distance from the free end, \(y=1-s\). The general solution is \(V=A\cosh(uy)+B\sinh(uy)\). Since \(dy/dx=-1/H\), the current is

\[
I=-\frac1r\frac{dV}{dx}=\frac{u}{R}\left[A\sinh(uy)+B\cosh(uy)\right].
\]

At the free end \(y=0\), and this becomes \(uB/R\). Condition (3) requires \(B=0\). Therefore

\[
V=A\cosh(uy),\qquad I=\frac{uA}{R}\sinh(uy),\qquad
\frac{I}{I_0}=\frac{\sinh(uy)}{\sinh u}. \tag{10}
\]

The ratio of voltage to current at the contact, \(y=1\), is

\[
Z=R\,\frac{\coth u}{u}. \tag{11}
\]

Changing the sign of \(u\) leaves this unchanged, so the choice of square root in (9) has no effect.

### Expansion and range of validity

Write \(u\coth u=1+\alpha u^2+\beta_4u^4+\gamma u^6+\dots\) The identity \(\cosh u=(\sinh u/u)(u\coth u)\) then reads

\[
1+\frac{u^2}{2}+\frac{u^4}{24}+\frac{u^6}{720}+\dots
=\left(1+\frac{u^2}{6}+\frac{u^4}{120}+\frac{u^6}{5040}+\dots\right)
(1+\alpha u^2+\beta_4u^4+\gamma u^6+\dots).
\]

Equal powers on the two sides give

\[
\begin{aligned}
\alpha&=\frac12-\frac16=\frac13,\\
\beta_4&=\frac1{24}-\frac{\alpha}{6}-\frac1{120}=-\frac1{45},\\
\gamma&=\frac1{720}-\frac{\beta_4}{6}-\frac{\alpha}{120}-\frac1{5040}
=\frac{2}{945}.
\end{aligned} \tag{12}
\]

Let \(q=\omega RC\), so that \(u^2=jq\) and \(u^4=-q^2\). Since \(Z=R\,(u\coth u)/u^2\),

\[
Z=R\left[\frac1{jq}+\frac13-\frac{jq}{45}-\frac{2q^2}{945}+\dots\right]. \tag{13}
\]

The first term is \(1/(j\omega C)\), and the second is \(R/3\). Define a series capacitance \(C_s\) by \(\operatorname{Im}Z=-1/(\omega C_s)\). Separating real and imaginary parts gives

\[
R_s=\frac R3\left(1-\frac{2q^2}{315}+\dots\right),\qquad
C_s=\frac{C}{1+q^2/45+\dots}. \tag{14}
\]

Both corrections are of second order in \(q\), and their coefficients are small. The current profile is less accurate. Expanding (10) to first order in \(u^2\) gives \(I/I_0\approx y-jq\,y(1-y^2)/6\). This correction is a quarter period out of phase with the main term, so at first order it does not change \(|I|^2\) or the heating.

At high frequency \(u=(1+j)b\) with \(b=\sqrt{q/2}\), and \(\coth u\to1\) when \(b\gg1\). Then \(Z\to R/[(1+j)b]=R(1-j)/(2b)\), and

\[
R_s\to\frac{R}{2b}=\frac{R}{\sqrt{2\omega RC}}. \tag{15}
\]

The voltage now decays from the contact over a length of about \(H/b\). The part more than about three such lengths from the contact is hardly charged, so the resistance falls and the usable capacitance falls with it.

### Numbers for the pillar

The parameters are rough typical values. The carrier density is \(n=5\times10^{20}\ \mathrm{cm^{-3}}\), and the mobility is \(\mu=10\ \mathrm{cm^2/Vs}\). With the elementary charge \(e\), the resistivity is \(\rho=1/(ne\mu)=1.248\times10^{-3}\ \Omega\,\mathrm{cm}\). For the radius \(a=10\) nm,

\[
R=\frac{\rho H}{\pi a^2}
=\frac{(1.248\times10^{-5}\ \Omega\,\mathrm m)(10^{-6}\ \mathrm m)}
{\pi(10^{-8}\ \mathrm m)^2}=39.7\ \mathrm{k\Omega},
\qquad \frac R3=13.24\ \mathrm{k\Omega}. \tag{16}
\]

The dielectric has thickness \(t=6\) nm and relative permittivity \(\kappa=80\). The field between coaxial cylinders falls as the inverse of the distance from the axis, and its integral from \(a\) to \(a+t\) gives the logarithm in

\[
C_d=\frac{2\pi\epsilon_0\kappa H}{\ln(1+t/a)}=9.47\ \mathrm{fF}. \tag{17}
\]

A doped oxide has fewer carriers than a metal, so its surface charge occupies a layer of finite depth. For a parabolic band at low temperature \(n\propto E_F^{3/2}\), where \(E_F=\hbar^2(3\pi^2n)^{2/3}/(2m)\) is the Fermi energy. A small electrostatic potential \(\psi\) changes the density by \(\delta n=3ne\psi/(2E_F)\). For a flat surface, with \(z\) the depth below it, Poisson's equation becomes \(d^2\psi/dz^2=e\,\delta n/(\epsilon_0\kappa_e)=\psi/\lambda^2\), with

\[
\lambda^2=\frac{2\epsilon_0\kappa_eE_F}{3ne^2}. \tag{18}
\]

An effective mass \(m\) of 0.25 electron masses and an electrode permittivity \(\kappa_e=10\) give \(E_F=0.919\) eV and \(\lambda=0.82\) nm. The decaying solution has a surface field \(\psi(0)/\lambda\). The layer therefore acts as a capacitance \(C_\lambda=2\pi aH\epsilon_0\kappa_e/\lambda=6.76\) fF in series with the dielectric:

\[
C=\frac{C_dC_\lambda}{C_d+C_\lambda}
=\frac{9.469\times6.761}{9.469+6.761}\ \mathrm{fF}=3.945\ \mathrm{fF}. \tag{19}
\]

The series connection exists in every slice, so the line equations keep their form. In them \(V\) is the electrochemical potential of the carriers divided by their charge, since its gradient drives the current.

The product \(RC\) is 157 ps, and at 100 MHz \(q=0.098\). The resistance from (11) is 13.24 kΩ at this frequency, 13.16 kΩ at 1 GHz, 9.10 kΩ at 10 GHz and 2.83 kΩ at 100 GHz. The limit (15) also gives 2.83 kΩ at 100 GHz. Solving (11) numerically for a 1% fall below \(R/3\) gives 1.285 GHz. The leading correction in (14) predicts \(q=\sqrt{3.15/2}=1.25\), or about 1.27 GHz.

## Charging, losses and real pillars

The pillar has total resistance \(R=39.7\) kΩ and total capacitance \(C=3.945\) fF, and \(s\) is the fractional distance from the contact. The capacitance combines the dielectric part \(C_d=9.47\) fF with the screening part \(C_\lambda=6.76\) fF in series. For \(\omega RC\ll1\) the current is \(I_0(1-s)\), and the impedance (8) is \(1/(j\omega C)+R/3\). The general result (11) is \(Z=R\coth u/u\) with \(u^2=j\omega RC\).

### Delay of the stored charge

The same third appears when the capacitor is charged by a voltage step. Let the step \(V_1\) be applied at \(t=0\) to an uncharged pillar, through an access resistance \(R_a\) such as that of a transistor that is switched on. Let \(Q(t)\) be the total stored charge. The fraction still missing is \(1-Q/(CV_1)\), and its time integral defines a mean delay:

\[
\tau_m=\int_0^\infty\left[1-\frac{Q(t)}{CV_1}\right]dt. \tag{20}
\]

Each part of the charge arrives with its own delay, and \(\tau_m\) is the average over the charge.

Take the Laplace transform with variable \(p\), which replaces \(j\omega\) in the impedance. The step transforms to \(V_1/p\). The current is this voltage divided by \(R_a+Z(p)\), and the charge is the time integral of the current, which brings another factor \(1/p\). Therefore

\[
\frac{\hat Q(p)}{CV_1}=\frac{1}{p^2C[R_a+Z(p)]}.
\]

For small \(p\), (8) gives \(pC[R_a+Z]=1+pC(R_a+R/3)+O(p^2)\). Using \(1/(1+\varepsilon)=1-\varepsilon+\dots\),

\[
\frac{\hat Q(p)}{CV_1}=\frac1p-C\left(R_a+\frac R3\right)+O(p).
\]

The constant 1 in (20) has the transform \(1/p\). The integral of a decaying function over all times is its transform at \(p=0\), so

\[
\tau_m=\left(R_a+\frac R3\right)C. \tag{21}
\]

With no access resistance the mean delay is \(RC/3=52\) ps. With \(R_a=30\) kΩ, a rough value, it is

\[
\tau_m=(30+13.24)\ \mathrm{k\Omega}\times3.945\ \mathrm{fF}=171\ \mathrm{ps}.
\]

A single resistor \(R/3\) therefore reproduces the mean delay of the line. It does not reproduce the whole charging curve, because the line charges near the contact first and the tip follows later. A real transistor also changes its resistance as the voltage on the capacitor rises, so 171 ps is a scale and not a predicted write time.

### Why the plateau has a lower edge

The derivation of \(R/3\) assumed a lossless dielectric. This condition cannot be dropped when the frequency goes to zero. Let the admittance between pillar and plate be \(Y\) in total, again uniform along the height. In the line equations \(Y\) takes the place of \(j\omega C\), so \(u^2=RY\), and the expansion (12) gives

\[
Z=\frac1Y+\frac R3-\frac{R^2Y}{45}+\dots \tag{22}
\]

The electrode still contributes \(R/3\) at leading order, but \(1/Y\) now has a real part of its own.

Dielectric loss is described by the loss tangent \(\tan\delta\), which changes \(C_d\) to \(C_d(1-j\tan\delta)\). The screening layer remains in series and adds no real part in this model. The contribution of the dielectric to \(1/Y\) is

\[
\frac{1}{j\omega C_d(1-j\tan\delta)}
=\frac{1+j\tan\delta}{j\omega C_d(1+\tan^2\delta)}.
\]

Its real part is \(\tan\delta/[\omega C_d(1+\tan^2\delta)]\). For small loss the measured resistance is therefore

\[
R_s\approx\frac R3+\frac{\tan\delta}{\omega C_d}. \tag{23}
\]

With \(\tan\delta=0.005\), a rough value, the second term is 840 Ω at 100 MHz. The total is \(13.24+0.84=14.08\) kΩ, which is 6% above \(R/3\).

If the loss tangent does not depend on frequency, the dielectric term grows as \(1/\omega\). It equals \(R/3\) at

\[
f_\delta=\frac{3\tan\delta}{2\pi RC_d}=6.3\ \mathrm{MHz}. \tag{24}
\]

Below this frequency the dielectric dominates the series resistance. The ratio of the dielectric term to \(R/3\) is \(f_\delta/f\), so it drops below 1% above about 630 MHz. The line itself departs from \(R/3\) by 1% at 1.285 GHz. For these parameters the plateau on which each correction is below 1% is thus only about a factor of two wide in frequency. A measurement at a lower frequency can still give \(R/3\) if the dielectric term is subtracted. Plotted against \(1/\omega\), the resistance (23) is a straight line with intercept \(R/3\), provided \(\tan\delta\) is constant over the range and other series resistances are negligible. In a real measurement, contact resistance adds to the intercept, and so does one third of the plate resistance treated below.

Leakage through the dielectric adds a term that grows faster. A conductance \(G\) in parallel with a capacitance \(C_d\) has the impedance

\[
\frac{1}{G+j\omega C_d}=\frac{G-j\omega C_d}{G^2+\omega^2C_d^2},
\]

with real part \(G/(\omega C_d)^2\) when \(G\ll\omega C_d\). Take a leakage of \(10^{-7}\ \mathrm{A/cm^2}\) at 0.5 V, a rough value meant to cover tunnelling and other conduction. Over the side area \(2\pi aH\) the current is 63 aA, and its ratio to the voltage is used for \(G\). The leakage term then equals \(R/3\) at 1.6 kHz. If the leaking carriers bypass the screening capacitance as well, \(C\) replaces \(C_d\), and the frequency rises by the factor \(C_d/C=2.4\) to 3.9 kHz. In either case dielectric loss sets the lower edge of the plateau here.

### Pillars that are not uniform

The factor one third was derived for a uniform line. If \(r\) and \(c\) vary with height, the voltage is still nearly uniform at low frequency. The current at \(x\) is then \(I_0F(x)\), where \(F(x)\) is the fraction of the total capacitance that lies beyond \(x\). The power relation (6) gives

\[
R_s=\int_0^Hr(x)F(x)^2dx,\qquad
F(x)=\frac{\int_x^Hc(x')dx'}{\int_0^Hc(x')dx'}. \tag{25}
\]

Resistance near the contact counts most, because nearly all the current passes through it. If \(r\) and \(c\) vary in the same proportion, then \(r\,dx=-R\,dF\), and the integral is again \(R/3\). In general it is not.

Etched holes tend to narrow with depth, which makes a pillar formed in them thinner at its base. Let the radius be \(a[1+\eta(2s-1)]\) with \(\eta=0.1\), so that it grows from 9 nm at the contact to 11 nm at the tip. The resistivity, height and dielectric thickness are held fixed. Numerical integration of (25) gives 15.4 kΩ, which is 16% above the uniform pillar.

A first-order estimate shows where this comes from. Since \(r\propto a^{-2}\), the relative change of \(r\) is \(-2\eta(2s-1)\). Its effect on \(R_s\), relative to \(R/3\), is

\[
-6\eta\int_0^1(2s-1)(1-s)^2ds
=-6\eta\left(\frac16-\frac13\right)=\eta .
\]

The capacitance per length also grows towards the tip, roughly as \(a^k\) with \(k\) slightly below 1. Its relative change \(k\eta(2s-1)\) alters \(F\) by \(k\eta\int_s^1(2s'-1)ds'=k\eta\,s(1-s)\). The effect on \(R_s\), again relative to \(R/3\), is

\[
6k\eta\int_0^1s(1-s)^2ds=6k\eta\times\frac1{12}=\frac{k\eta}{2}.
\]

The sum \(\eta(1+k/2)\) is nearly 15%, and terms of higher order in \(\eta\) make up the rest. The end-to-end resistance grows by just 1%, since the average of \(1/a(s)^2\) is \(1/(0.9\times1.1)=1.01\) in units of \(1/a^2\). Measuring the end-to-end resistance would therefore miss most of the effect.

The free end of the pillar also faces the plate. Let the tip have a capacitance \(\beta C\), where \(C\) is still the capacitance of the side. With \(y=1-s\), the fraction beyond a given point is \(F=(y+\beta)/(1+\beta)\), and

\[
R_s=\frac{R}{(1+\beta)^2}\int_0^1(y+\beta)^2dy
=R\,\frac{1/3+\beta+\beta^2}{(1+\beta)^2}. \tag{26}
\]

For small \(\beta\) this is \((R/3)(1+\beta)\) to first order. Treating the tip as a flat disc, with the dielectric and the screening layer in series, gives \(\beta=0.45\%\). The resistance rises by the same 0.45%. The extra field at the rim of the disc is left out. For a dielectric of the same thickness over the tip, including it brings \(\beta\) to about 0.56% if the screening layer is kept as a fixed capacitance per area. It brings \(\beta\) to about 0.49% if the screening equation is solved inside the pillar, where the layers under the tip and under the side overlap at the rim. For very large \(\beta\) the result tends to \(R\), because then all the current must travel to the tip.

### A plate with resistance

The metal plate was taken as a perfect conductor. Suppose instead that it has a total resistance \(R_p\) along the height and is contacted at one end. If its contact is at the base, its current has the magnitude \(I_0(1-s)\), as in the pillar. If its contact is at the top, the current collected from all lower slices flows upward and has the magnitude \(I_0s\). The integrals of \((1-s)^2\) and \(s^2\) are both \(1/3\), so in either case

\[
R_s=\frac{R+R_p}{3} \tag{27}
\]

at low frequency. For a metal shell 5 nm thick with a resistivity of 100 μΩ cm, both rough values, \(R_p=1.72\) kΩ. This raises the result by 4.3%. In a dense array the plates of neighbouring cells are joined, so an isolated shell is a simplification.

### Other neglected effects

Current must also flow from the inside of the pillar to its surface. For uniform charging the radial current density at distance \(\varrho\) from the axis is \(I_0\varrho/(2\pi a^2H)\). Its heating corresponds to the resistance

\[
\rho\int_0^a\left(\frac{\varrho}{2\pi a^2H}\right)^22\pi\varrho H\,d\varrho
=\frac{\rho}{8\pi H}=0.5\ \Omega,
\]

which is negligible for so slender a pillar. At 100 MHz the inductive reactance, estimated from the coaxial inductance \((\mu_0H/2\pi)[\ln(1+t/a)+1/4]\), where \(\mu_0\) is the magnetic constant, is about \(10^{-4}\ \Omega\). The skin depth \(\sqrt{2\rho/(\omega\mu_0)}\) is 178 μm, far larger than the radius.

Using the bulk resistivity for the pillar requires a mean free path short compared with its width, since otherwise scattering at the surface would matter. The estimate \(\hbar(3\pi^2n)^{1/3}\mu/e\) gives 1.6 nm, against a diameter of 20 nm. Fully diffuse scattering at the surface would still raise \(R\) by about 6%, which is not included here. At 358 K the Fermi energy is about 30 times the thermal energy, so the low-temperature form of the screening length is adequate in this respect. A rough temperature coefficient of \(5\times10^{-4}\) per kelvin changes \(R\) by 3% between 298 K and 358 K.

The bias has a larger effect. At 0.5 V the stored charge \(CV\) is 7.8% of the mobile charge in the pillar. If the mobility stays fixed, the resistance changes by about this amount, downward when electrons accumulate and upward when they are depleted. The bias is practically uniform along the height, because almost no steady current flows. The pillar therefore remains a uniform line, and a small signal sees one third of the resistance that belongs to that bias.

The capacitance is less certain than the factor one third. The screening layer takes \(0.5\ \mathrm V\times C/C_\lambda=0.29\) V, and the linear theory then predicts a 48% change of carrier density at the surface. That is too large for the linear theory to describe the surface density well. The total capacitance suffers less: with the full relation \(n\propto E_F^{3/2}\) at a flat surface, its small-signal value at this bias changes by less than 4%. The screening length is also shorter than the Fermi wavelength of about 2.6 nm, so a density that follows the local potential is itself a rough assumption. The curved surface lowers \(C_\lambda\) by 4.2%, according to the cylindrical solution of the screening equation in modified Bessel functions. The effective mass in SnO2 depends on direction, and one average value was used. A mass 20% larger would raise \(C\) by 5.4%, with the mobility held fixed. The band was also taken as parabolic up to the Fermi energy of 0.92 eV, where the mass of a real band is usually larger than at its bottom. With the relation \(E(1+\alpha_bE)=\hbar^2k^2/(2m)\) between energy \(E\) and wave number \(k\), and an illustrative \(\alpha_b=0.2\) per eV, \(C\) would be 8% larger. The result depends strongly on this parameter: 0.5 per eV gives about 16% and 1 per eV about 23%. Such changes move the delay and the upper edge of the plateau. They leave \(R/3\) as it is for a given \(R\), and also the dielectric-loss edge (24), which contains \(C_d\) and not \(C\).

Along the side of the pillar, the largest field in the dielectric, at its inner surface, is 0.44 MV/cm in this model. The rim of the tip, where the field can be higher, is not included. The rough breakdown field assumed for comparison is 2 MV/cm.

### Comparison with memory capacitors

The height, radius and dielectric thickness are of the size used in DRAM pillars, and a capacitance of a few femtofarads is the right order for a cell. Two parameters are not typical of production. Metal nitride electrodes, with rough resistivities of a few hundred μΩ cm, are several times less resistive than the SnO2 assumed here. Dielectrics based on zirconium or hafnium oxide have relative permittivities of a few tens rather than 80. At fixed geometry \(R/3\) is proportional to the resistivity, so 200 μΩ cm would give about 2.1 kΩ instead of 13.2 kΩ. The plate would then no longer be negligible beside the pillar, and (27) should replace \(R/3\). Among the geometric assumptions examined, the uniform radius matters most: a radius 10% below the mean at the contact and 10% above it at the tip raises the result by 16%, and the reverse taper lowers it by 13%. Thinning the pillar makes room for more cells but raises \(R\) as \(1/a^2\) at fixed resistivity. With an access resistance of 30 kΩ, the SnO2 pillar accounts for 31% of the mean delay (21). At fixed height, resistivity and dielectric thickness, this share would reach one half at a radius of about 6.6 nm. The speed of a real cell also depends on the bit line and on the changing resistance of the transistor, which are not modelled here.

Numerical values quoted here were computed with a short program.
